Recombination-limited penetration of O atoms into a narrow slit

An oxygen-plasma step of atomic layer deposition sends O atoms into a slit whose walls are being coated with Al2O3. Each atom can convert a fresh piece of wall, or it can be lost on wall that has already been converted. The second process changes the growth of the coated depth from a square root of time to a logarithm of time, and the slope of that logarithm gives the recombination probability.

1. Geometry, symbols and result

Two parallel walls are separated by a gap H. Depth x is measured from the entrance, and the slit is very wide in the third direction. The other symbols are:

n(x): density of O atoms, averaged across the gap
n0: density at the entrance, held constant
v: mean thermal speed, v = √(8 kB T/(π m)), with m the mass of an O atom
Φ = n0 v/4: flux of O atoms onto a wall at the entrance
q: number of O atoms removed per unit area of one wall while that wall turns from fresh to spent
r: probability that an O atom striking a spent wall fails to return to the gas as an O atom
s(t): depth of the front between spent wall (x < s) and fresh wall (x > s)

The front is sharp: every O atom that reaches it is consumed there, so n(s) = 0. The slit is deeper than s throughout.

Loss rate. A slice of length dx and unit width has volume H dx and wall area 2 dx. With an incident flux n v/4 on each wall, the loss per unit volume is λn, where

λ = r v/(2H).

Diffusion coefficient. In molecular flow the atoms collide with the walls and not with each other. The convention adopted here is D = v d/3, with d the hydraulic diameter, four times the cross-section divided by the perimeter. For a wide slit d = 2H, so

D = 2 v H/3.

The two rates define an inverse length κ:

κ² = λ/D = 3r/(4H²), or κH = √(3r/4).

The speed has cancelled, so κH depends on r alone.

The result to be derived is

cosh(κs) = 1 + κ² D n0 H t/(2q).     (A)

Since κ²D = r v/(2H), the last term is also r n0 v t/(4q). Calling it τ gives the shorter form

cosh(κs) = 1 + τ, with τ = r Φ t/q.     (B)

Here τ compares two counts per unit wall area at the entrance: the atoms lost by recombination up to time t, and the atoms spent on converting the wall.

2. First derivation: density profile and moving front

Step 1. Hold the front at s and take the density profile as steady. Diffusion balances wall loss:

D n'' = λn, or n'' = κ² n, with n(0) = n0 and n(s) = 0.

Step 2. The solution is

n(x) = n0 sinh[κ(s − x)]/sinh(κs).

It equals n0 at x = 0, vanishes at x = s, and two derivatives reproduce it with the factor κ².

Step 3. The flux arriving at the front follows from Fick's law:

J(s) = −D n'(s) = D n0 κ/sinh(κs).

As κ → 0 this becomes D n0/s, the flux without recombination.

Step 4. Per unit width, HJ atoms arrive per unit time. An advance ds converts an area ds on each of two walls and uses 2q ds atoms. Hence

2q ds/dt = H D n0 κ/sinh(κs).

Step 5. Separate the variables and integrate from s = 0 at t = 0:

∫ sinh(κs') ds' from 0 to s = κ D n0 H t/(2q).

The integral is [cosh(κs) − 1]/κ. Multiplication by κ gives (A).

3. Second derivation: counting random walkers

This route follows individual atoms. It solves no differential equation for the density.

Step 1. Divide the slit into cells of length a, numbered j = 1, 2, 3 and so on. Cell 0 belongs to the entrance and has density n0. An atom hops to the left neighbour at rate D/a², hops to the right neighbour at the same rate, and is lost to the walls at rate λ. The next event is therefore a hop to a given side with probability

p = (D/a²)/(2D/a² + λ).

Step 2. Let the front be in cell N. Let f(j) be the probability that an atom now in cell j reaches cell N before it is lost or returns to cell 0. Looking one event ahead,

f(j) = p [f(j − 1) + f(j + 1)], with f(0) = 0 and f(N) = 1.

Because sinh[(j + 1)μ] + sinh[(j − 1)μ] = 2 cosh μ sinh(jμ), the solution is

f(j) = sinh(jμ)/sinh(Nμ), with cosh μ = 1/(2p) = 1 + κ²a²/2.

The last relation is the same as sinh(μ/2) = κa/2.

Step 3. Per unit width, cell 0 holds n0 H a atoms, so atoms enter cell 1 at the rate n0 H D/a. The fraction of them that reaches the front is f(1) = sinh μ/sinh(Nμ). An atom that returns to cell 0 rejoins the entrance gas, and any later entry is already included in the entry rate.

Step 4. Converting both walls of cell N takes 2qa captured atoms per unit width. The mean time for this cell is the number needed divided by the capture rate:

t(N) = [2q a²/(n0 H D)] sinh(Nμ)/sinh μ.

Step 5. Add the times for cells 1 to M. The identity

2 sinh(μ/2) sinh(Nμ) = cosh[(N + 1/2)μ] − cosh[(N − 1/2)μ]

makes the sum telescope, which gives

t = [2q a²/(n0 H D)] · sinh(Mμ/2) sinh[(M + 1)μ/2]/[sinh(μ/2) sinh μ].

Step 6. Let a → 0 at fixed depth s = Ma. Then μ/a → κ, both factors in the numerator tend to sinh(κs/2), and a²/[sinh(μ/2) sinh μ] tends to 2/κ². Therefore

t = [4q/(n0 H D κ²)] sinh²(κs/2).

Since 2 sinh²(κs/2) = cosh(κs) − 1, this is (A) again.

4. What each route assumes

Both routes share these premises:

• n0, T, H, q and r do not change during the exposure.
• Wall loss is of first order in the density, and the incident flux is n v/4 with n averaged across the gap.
• The front is sharp, and each piece of wall is converted once.
• The recombination products do not convert fresh wall.

The first route also assumes a continuous density that obeys Fick's law, and a profile that is steady for each front position. The result allows a check of the steady profile. Because cosh(κs) − 1 ≥ κ²s²/2, equation (A) gives s² ≤ D n0 H t/q, and so

(s²/D)/t ≤ n0 H/q.

The diffusion time s²/D is thus at most the fraction n0 H/q of the elapsed time.

The second route also assumes that atoms move independently, that each hop is independent of the earlier ones, and that mean counts describe the front. The flight time of an atom through the slit is set to zero, which takes the place of the steady profile. The front moves in steps of one cell until the limit a → 0 is taken.

Neither route needs the formula for D to reach (A). That formula enters when κ is translated into r. If D = gHv with some other number g, then κ²H² = r/(2g).

The same equations hold for ozone under the same premises, with v, q and r taken for ozone and its decomposition.

5. From square root to logarithm

Early, τ → 0. Here cosh(κs) − 1 → κ²s²/2, and (A) becomes

s² = D n0 H t/q, or s/H = √(8Φt/(3q)).

The recombination probability has dropped out, so an early depth carries no information on r.

Late, τ → ∞. Solving (B) for the depth gives

κs = ln[1 + τ + √(τ² + 2τ)] → ln(2τ).

The depth now grows as

s/H = [2/√(3r)] ln(2rΦt/q).

A plot of s/H against ln t has the limiting slope

b = 1/(κH) = 2/√(3r), so that r = 4/(3b²).     (C)

Neither the flux nor q enters the slope. They shift the line along the time axis. With D = gHv the same step gives r = 2g/b², so a relative error in g passes unchanged into r. A small relative error in b enters r doubled and with the opposite sign.

Between the limits, differentiation of (B) gives the local slope

d(s/H)/d ln t = b √(τ/(τ + 2)) = b tanh(κs/2).

The local slope is smaller than b at every finite time. Putting it into (C) in place of b yields an apparent value

r(apparent) = r (1 + 2/τ).

A slope taken too early thus makes r look too large. To keep the relative excess at or below δ, the exposure must satisfy τ ≥ 2/δ, or t ≥ 2q/(δrΦ).

6. A model slit

Take T = 500 K, a gap of 200 nm and an atomic mass of 15.999 amu. The entrance density of 10¹³ cm⁻³ and the wall capacity q = 10¹⁵ cm⁻² are assumed, as are the three values of r in the tables. The results below belong to this model.

The mean speed is 813 m/s, the diffusion coefficient is 1.08 cm²/s, and the entrance flux is 2.03 × 10¹⁷ cm⁻² s⁻¹. The bound n0 H/q from section 4 is 2.00 × 10⁻⁷.

Front depth s/H after three exposure times:

r | 1 s | 10 s | 100 s
0 | 23.3 | 73.6 | 233
0.001 | 22.9 | 64.8 | 137
0.01 | 20.5 | 43.3 | 69.4
0.1 | 13.7 | 22.0 | 30.3

The next table lists the limiting slope b, the crossover time q/(rΦ) at which τ = 1, and the time from which the local slope gives r with a relative excess of at most 0.1. The last column is the time needed to coat a depth of 50 gaps.

r | b | crossover (s) | slope usable from (s) | time to depth (s)
0.001 | 36.5 | 4.92 | 98.3 | 5.38
0.01 | 11.5 | 0.492 | 9.83 | 18.2
0.1 | 3.65 | 0.0492 | 0.983 | 2.18 × 10⁴

Without recombination, the same depth takes 3q(s/H)²/(8Φ) = 4.61 s. Raising r from 0.01 to 0.1 multiplies the required time by 1200.

In the logarithmic regime, a tenfold longer exposure adds b ln 10 gaps of depth. For r = 0.01 this is 26.6 gaps. Conversely, an extra depth Δs multiplies the exposure time by exp(κΔs).

7. Extracting r from two depths

Suppose that two exposures under equal conditions give illustrative readings of s/H = 43 after 10 s and s/H = 69 after 100 s.

Quick estimate. The slope between the readings is

(69 − 43)/ln(100/10) = 11.3.

Equation (C) then gives r = 0.0105. This value is too high, because the slope between two times is an average of local slopes that all lie below b.

Estimate without the late-time limit. Write (B) as 2 sinh²(κs/2) = τ and divide the equation for the later reading (s2, t2) by the one for the earlier reading (s1, t1):

sinh(κs2/2)/sinh(κs1/2) = √(t2/t1).

The flux and q cancel. The left side rises steadily with κ, from s2/s1 at κ → 0 without bound, because y coth y increases with y. There is one solution if s2/s1 is smaller than √(t2/t1), that is, if the front has advanced by less than the square-root law would give.

For the readings above, the solution is κH = 0.0869, and r = 4(κH)²/3 gives

r = 0.0101.

The quick estimate is larger by the factor 1.04. With κ known, one depth also fixes the flux per unit wall capacity:

Φ/q = [cosh(κs) − 1]/(rt) = 199 s⁻¹.

The slope thus supplies r, and the position of the curve on the time axis supplies Φ/q.

8. The cost of a narrower gap

Let a slit of fixed depth L have its gap reduced from H to H/2, with r, Φ and q unchanged. Then κ doubles, while the relation τ = rΦt/q contains no gap. The required exposure time grows by the factor

[cosh(2κL) − 1]/[cosh(κL) − 1] = 4 cosh²(κL/2),

where κ belongs to the original gap. Without recombination the factor is 4. For the model slit with r = 0.01 and L equal to 50 original gaps, it is 78.0.

At fixed r and fixed exposure Φt/q, the ratio s/H is the same for every gap that meets the premises. Halving the gap therefore halves the coated depth in both regimes, and the time needed to recover the lost depth depends on κL.